# Position of an Air Shell in a Coaxial Capacitor: test program

```python
"""
Result under test: for concentric cylinders of radii a < b filled with a
dielectric k, except for an air shell of thickness t starting at radius s,
    k_eff = C / C_vacuum = k / (1 + (k - 1) f),  f = ln(1 + t/s) / ln(b/a).
With a = 10, b = 40, t = 10 nm and k = 3, moving the shell from the outer
to the inner electrode lowers k_eff from 2.12 to 1.50.
S is the sum over layers of ln(r_out/r_in)/k_layer; C per length = 2 pi eps0/S.
Lengths are in nm, potentials in V. A layer is (inner radius, outer radius, k).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

a, b, t, k = 10.0, 40.0, 10.0, 3.0
voltage = 1.0
plug_length = 100.0
eps0 = const.epsilon_0
log_ratio = np.log(b / a)


def shell_layers(s, k_air=1.0):
    return [(a, s, k), (s, s + t, k_air), (s + t, b, k)]


def layer_sum(layers):
    return sum(np.log(outer / inner) / kl for inner, outer, kl in layers)


def k_effective(layers):
    return log_ratio / layer_sum(layers)


def permittivity_at(points, layers):
    values = np.full(len(points), k)
    for inner, outer, kl in layers:
        values[(points > inner) & (points < outer)] = kl
    return values


def solve_radial(layers, flat=False, cells=3000):
    """Finite-volume Poisson solution with potential 1 at a and 0 at b.
    Returns midpoints, permittivity, field (V/nm), energy terms per cell."""
    h = (b - a) / cells
    mid = a + h * (np.arange(cells) + 0.5)
    eps = permittivity_at(mid, layers)
    area = np.ones(cells) if flat else mid
    g = eps * area / h
    bands = np.zeros((3, cells - 1))
    bands[0, 1:] = -g[1:-1]
    bands[1] = g[:-1] + g[1:]
    bands[2, :-1] = -g[1:-1]
    rhs = np.zeros(cells - 1)
    rhs[0] = g[0]
    phi = np.concatenate(([1.0], solve_banded((1, 1), bands, rhs), [0.0]))
    drop = phi[:-1] - phi[1:]
    return mid, eps, drop / h, g * drop**2


def numerical_k(layers, flat=False):
    filled = solve_radial(layers, flat)[3].sum()
    empty = solve_radial([(a, b, 1.0)], flat)[3].sum()
    return filled / empty


def plug_capacitance(layers, h, overhang, grounded_box):
    """Capacitance (F) of a finite plug from an axisymmetric Poisson solution.
    Both electrodes end flush, and the outer one is solid from b to the box
    radius; k = 3 material fills the space beyond their ends.
    overhang = 0 removes that space and leaves the ideal coaxial section."""
    half = plug_length / 2
    box_radius = 160.0 if overhang > 0 else b
    nr = round(box_radius / h) + 1
    nz = round((half + overhang) / h) + 1
    r, z = h * np.arange(nr), h * np.arange(nz)
    r_mid, z_mid = r[:-1] + h / 2, z[:-1] + h / 2
    eps = np.full((nr - 1, nz - 1), k)
    eps[:, z_mid < half] = permittivity_at(r_mid, layers)[:, None]
    g_r = np.zeros((nr - 1, nz))
    g_r[:, :-1] += eps / 2
    g_r[:, 1:] += eps / 2
    g_r *= r_mid[:, None]
    g_z = np.zeros((nr, nz - 1))
    g_z[:-1] += eps * (r[:-1, None] + h / 4) / 2
    g_z[1:] += eps * (r[1:, None] - h / 4) / 2
    index = np.arange(nr * nz).reshape(nr, nz)
    p = np.concatenate((index[:-1].ravel(), index[:, :-1].ravel()))
    q = np.concatenate((index[1:].ravel(), index[:, 1:].ravel()))
    g = np.concatenate((g_r.ravel(), g_z.ravel()))
    matrix = coo_matrix(
        (np.concatenate((g, g, -g, -g)),
         (np.concatenate((p, q, p, q)), np.concatenate((p, q, q, p)))),
        shape=(nr * nz, nr * nz)).tocsr()
    rr, zz = np.meshgrid(r, z, indexing="ij")
    beside = zz <= half + 1e-9
    wire = (rr <= a + 1e-9) & beside
    ground = (rr >= b - 1e-9) & beside
    if grounded_box:
        ground |= (rr >= box_radius - 1e-9) | (zz >= z[-1] - 1e-9)
    phi = wire.ravel().astype(float)
    free = np.flatnonzero(~(wire | ground).ravel())
    rhs = -(matrix @ phi)[free]
    phi[free] = spsolve(matrix[free][:, free].tocsc(), rhs,
                        permc_spec="MMD_AT_PLUS_A")
    energy_sum = np.sum(g * (phi[p] - phi[q])**2)
    return 2 * 2 * np.pi * eps0 * energy_sum * 1e-9


cases = {"uniform": [(a, b, k)],
         "outer air": shell_layers(b - t),
         "inner air": shell_layers(a)}
print(f"radii {a:.0f} and {b:.0f} nm, air shell {t:.0f} nm, k = {k:.1f}")
print(f"voltage {voltage:.1f} V; ln(b/a) = {log_ratio:.4f}")

# Capacitance and field in every layer against the Poisson solution
peak = {}
for name, layers in cases.items():
    S = layer_sum(layers)
    mid, eps, field, energy = solve_radial(layers)
    assert abs(energy.sum() * S - 1) < 1e-5
    assert np.allclose(field, 1 / (eps * mid * S), rtol=1e-5)
    assert abs(numerical_k(layers) / k_effective(layers) - 1) < 1e-5
    c_length = 2 * np.pi * eps0 / S
    peak[name] = max(voltage / (kl * inner * S)
                     for inner, outer, kl in layers if outer > inner)
    assert abs(peak[name] / (voltage * field.max()) - 1) < 2e-3
    print(f"{name}: S = {S:.4f}, k_eff = {k_effective(layers):.4f}, "
          f"C/length = {c_length * 1e12:.1f} aF/um")
    print(f"  peak field = {peak[name] * 10:.3f} MV/cm")

k_outer = k_effective(cases["outer air"])
k_inner = k_effective(cases["inner air"])
assert abs(k_outer - 2.12) < 0.005 and abs(k_inner - 1.5) < 1e-12
print(f"k_eff inner/outer ratio = {k_inner / k_outer:.4f}")

# Fields on the two sides of each interface
for name in ("outer air", "inner air"):
    S = layer_sum(cases[name])
    for inner, outer, kl in cases[name]:
        if outer > inner:
            print(f"{name}, k={kl:.0f} layer {inner:.0f}-{outer:.0f} nm: "
                  f"E = {10 * voltage / (kl * inner * S):.3f} to "
                  f"{10 * voltage / (kl * outer * S):.3f} MV/cm, "
                  f"drop {voltage * np.log(outer / inner) / (kl * S):.3f} V")

# Shell share f, compared with the stored energy of the uniform capacitor
mid_u, _, _, energy_u = solve_radial(cases["uniform"])
previous = 0.0
print("shell start (nm), share f, air volume fraction, k_eff:")
for s in (10.0, 15.0, 20.0, 25.0, 30.0):
    f = np.log(1 + t / s) / log_ratio
    inside = (mid_u > s) & (mid_u < s + t)
    assert abs(energy_u[inside].sum() / energy_u.sum() - f) < 1e-5
    k_num = numerical_k(shell_layers(s))
    k_formula = k / (1 + (k - 1) * f)
    assert abs(k_num / k_formula - 1) < 1e-5
    assert k_num > previous
    previous = k_num
    air_fraction = ((s + t)**2 - s**2) / (b**2 - a**2)
    print(f"  {s:.0f}  {f:.4f}  {air_fraction:.3f}  {k_formula:.4f}")

# Flat control: same thicknesses, no curvature
flat_formula = (b - a) / (t + (b - a - t) / k)
flat_values = [numerical_k(shell_layers(s), flat=True) for s in (a, 20.0, b - t)]
assert np.allclose(flat_values, flat_formula, rtol=1e-8)
print(f"flat capacitor, any shell position: k_eff = {flat_formula:.4f}")

# Liner left on the electrode beside the air
liner, k_liner = 2.0, 5.0
lined = {
    "inner air": [(a, a + liner, k_liner), (a + liner, a + t, 1.0), (a + t, b, k)],
    "outer air": [(a, b - t, k), (b - t, b - liner, 1.0), (b - liner, b, k_liner)]}
for name, layers in lined.items():
    assert abs(numerical_k(layers) / k_effective(layers) - 1) < 1e-5
    change = k_effective(layers) / k_effective(cases[name]) - 1
    print(f"{liner:.0f} nm liner k={k_liner:.0f}, {name}: "
          f"k_eff = {k_effective(layers):.3f} ({100 * change:+.1f} %)")

# Ends of a finite plug. The 1 nm grid overstates the totals with ends by
# about 0.3 % (outer air) and 0.8 % (inner air), so the inner gain is nearer
# 41 % and the inner/outer ratio nearer 0.72 than the printed values.
with_ends = {}
for name in ("outer air", "inner air"):
    layers = cases[name]
    ideal = 2 * np.pi * eps0 * plug_length * 1e-9 / layer_sum(layers)
    section = plug_capacitance(layers, 1.0, 0.0, False)
    assert abs(section / ideal - 1) < 2e-3
    open_box = plug_capacitance(layers, 1.0, 120.0, False)
    closed_box = plug_capacitance(layers, 1.0, 120.0, True)
    coarse = plug_capacitance(layers, 2.0, 120.0, False)
    assert ideal < open_box <= closed_box * (1 + 1e-9)
    assert closed_box / open_box - 1 < 0.03
    assert abs(coarse / open_box - 1) < 0.04
    with_ends[name] = open_box
    print(f"{plug_length:.0f} nm plug, {name}: ideal {ideal * 1e18:.2f} aF, "
          f"with ends {open_box * 1e18:.2f} aF ({100 * (open_box / ideal - 1):+.0f} %)")
    print(f"  grounded box {closed_box * 1e18:.2f} aF, "
          f"2 nm grid {coarse * 1e18:.2f} aF")
end_ratio = with_ends["inner air"] / with_ends["outer air"]
assert k_inner / k_outer < end_ratio < 1
print(f"inner/outer capacitance ratio with ends = {end_ratio:.3f}")

# Permittivity of real air
k_air = 1.0006
air_change = k_effective(shell_layers(a, k_air)) / k_inner - 1
assert 0 < air_change < 1e-3
print(f"air permittivity {k_air:.4f}: inner k_eff {100 * air_change:+.3f} %")

# Tunnelling from the wire (image force neglected) and energy available for
# gas ionization
barrier, ionization = 4.5, 12.0
S_inner = layer_sum(cases["inner air"])
air_drop = voltage * np.log((a + t) / a) / S_inner


def decay_rate(radius):
    height = barrier - voltage * np.log(radius / a) / S_inner
    return np.sqrt(2 * const.m_e * const.e * height) / const.hbar * 1e-9


exponent = 2 * quad(decay_rate, a, a + t)[0]
assert exponent > 100 and air_drop < ionization
print(f"tunnelling barrier {barrier:.1f} eV: WKB exponent {exponent:.0f}, "
      f"log10(transmission) = {-exponent / np.log(10):.0f}")
print(f"electron energy gain in inner air {air_drop:.2f} eV, "
      f"ionization about {ionization:.0f} eV")
print("verified")
```

Running it gives:

```
radii 10 and 40 nm, air shell 10 nm, k = 3.0
voltage 1.0 V; ln(b/a) = 1.3863
uniform: S = 0.4621, k_eff = 3.0000, C/length = 120.4 aF/um
  peak field = 0.721 MV/cm
outer air: S = 0.6539, k_eff = 2.1201, C/length = 85.1 aF/um
  peak field = 0.510 MV/cm
inner air: S = 0.9242, k_eff = 1.5000, C/length = 60.2 aF/um
  peak field = 1.082 MV/cm
k_eff inner/outer ratio = 0.7075
outer air, k=3 layer 10-30 nm: E = 0.510 to 0.170 MV/cm, drop 0.560 V
outer air, k=1 layer 30-40 nm: E = 0.510 to 0.382 MV/cm, drop 0.440 V
inner air, k=1 layer 10-20 nm: E = 1.082 to 0.541 MV/cm, drop 0.750 V
inner air, k=3 layer 20-40 nm: E = 0.180 to 0.090 MV/cm, drop 0.250 V
shell start (nm), share f, air volume fraction, k_eff:
  10  0.5000  0.200  1.5000
  15  0.3685  0.267  1.7271
  20  0.2925  0.333  1.8928
  25  0.2427  0.400  2.0196
  30  0.2075  0.467  2.1201
flat capacitor, any shell position: k_eff = 1.8000
2 nm liner k=5, inner air: k_eff = 1.781 (+18.7 %)
2 nm liner k=5, outer air: k_eff = 2.262 (+6.7 %)
100 nm plug, outer air: ideal 8.51 aF, with ends 11.77 aF (+38 %)
  grounded box 11.79 aF, 2 nm grid 11.83 aF
100 nm plug, inner air: ideal 6.02 aF, with ends 8.55 aF (+42 %)
  grounded box 8.56 aF, 2 nm grid 8.64 aF
inner/outer capacitance ratio with ends = 0.726
air permittivity 1.0006: inner k_eff +0.045 %
tunnelling barrier 4.5 eV: WKB exponent 207, log10(transmission) = -90
electron energy gain in inner air 0.75 eV, ionization about 12 eV
verified
```
